# Cherenkov threshold of hafnia and gap readings at 200 keV: verification in Python

```python
"""
Result under test: in a medium of constant real index n, bulk Cherenkov loss
of a fast electron needs beta*n > 1, i.e. a kinetic energy above
    T_th = m c^2 * (1/sqrt(1 - 1/n^2) - 1),
and above it the loss probability per length and energy is
    (alpha/(hbar c)) * (1 - 1/(n^2 beta^2)).
A slab solution of Maxwell's equations then shows what a thin hafnia lamella
does to sub-gap loss and to gap readings.

Symbols: beta = v/c; k = E/(hbar c); w = omega/v = k/beta; q = transverse
wavevector; eps = relative permittivity; t = slab thickness.
Units: nm, eV, 1/nm. Loss probabilities are per eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

HBARC = sc.hbar * sc.c / sc.e * 1e9          # eV nm
MC2 = sc.m_e * sc.c**2 / sc.e                # eV
ALPHA = sc.alpha
ARC_X, ARC_W = np.polynomial.legendre.leggauss(300)
TAIL_X, TAIL_W = np.polynomial.legendre.leggauss(100)


def speed(T):
    return np.sqrt(1 - 1 / (1 + T / MC2)**2)


def momentum(T):
    """Electron momentum times c, in eV."""
    return np.sqrt(T * (T + 2 * MC2))


def threshold(n):
    return MC2 * (1 / np.sqrt(1 - 1 / n**2) - 1)


def frank_tamm(n, beta):
    return ALPHA / HBARC * max(0.0, 1 - 1 / (n * beta)**2)


def decaying_root(x):
    """Square root with non-negative imaginary part."""
    r = np.sqrt(x)
    return np.where(r.imag < 0, -r, r)


def slab_fields(q, E, eps, beta, t, retarded=True):
    """Work integral on the electron and outgoing vacuum amplitudes at q."""
    w = E / HBARC / beta
    k = E / HBARC if retarded else 0.0
    b2 = beta**2 if retarded else 0.0
    kap0 = decaying_root(k**2 - q * q + 0j)
    kap = decaying_root(eps * k**2 - q * q + 0j)
    D0 = q * q + w**2 - k**2
    D1 = q * q + w**2 - eps * k**2
    # jumps of the electron's own magnetic and tangential electric fields
    dH = -1j * q / w * (1 / D1 - 1 / D0)
    dE = -1j * q * (1 / (eps * D1) - 1 / D0)
    phase = np.exp(1j * w * t)
    prop = np.exp(1j * kap * t)
    S, M = kap0 + kap / eps, kap0 - kap / eps
    r1 = -(dE + kap0 * dH)
    r2 = phase * (dE - kap0 * dH)
    det = S**2 - (M * prop)**2
    up = (S * r1 - M * prop * r2) / det
    down = (S * r2 - M * prop * r1) / det
    out_back = up + down * prop + dH
    out_front = up * prop + down + dH * phase
    inside = (up * (prop / phase - 1) / (1j * (kap - w))
              + down * (prop - 1 / phase) / (1j * (kap + w))) / eps
    outside = (1j * out_back / (kap0 + w)
               + 1j * out_front / phase / (kap0 - w))
    work = t * 1j * w * (b2 - 1 / eps) / D1 - q * (inside + outside)
    return work, out_back, out_front, kap0


def slab_loss(E, eps, beta, t, qc, retarded=True, depth=0.5):
    """Loss probability per eV; the path passes below guided-mode poles."""
    k = E / HBARC
    q1 = 4 * k
    s = 0.5 * q1 * (ARC_X + 1)
    q_arc = s - 1j * depth * k * np.sin(np.pi * s / q1)
    dq_arc = (1 - 1j * depth * k * np.pi / q1 * np.cos(np.pi * s / q1))
    dq_arc = dq_arc * 0.5 * q1 * ARC_W
    span = np.log(qc / q1)
    q_tail = q1 * np.exp(0.5 * span * (TAIL_X + 1)) + 0j
    dq_tail = q_tail * 0.5 * span * TAIL_W
    q = np.concatenate([q_arc, q_tail])
    dq = np.concatenate([dq_arc, dq_tail])
    work = slab_fields(q, E, eps, beta, t, retarded)[0]
    return -2 * ALPHA / (HBARC * np.pi * beta * k) * np.sum(q * dq * work).real


def bulk_loss(E, eps, beta, qc):
    """Bulk loss per eV and nm in an absorbing medium, q from 0 to qc."""
    k = E / HBARC
    D = (k / beta)**2 - eps * k**2
    term = (beta**2 - 1 / eps) * (np.log(qc**2 + D) - np.log(D))
    return ALPHA / (HBARC * np.pi * beta**2) * term.imag


def real_part(im_eps, low, E):
    """Kramers-Kronig real permittivity from absorption starting at low."""
    high = 60.0

    def full(x):
        return x * im_eps(x) / (x * x - E * E)
    tail = quad(full, high, np.inf)[0]
    if E <= low + 1e-9:
        body = quad(full, low, high, limit=200)[0]
    else:
        body = quad(lambda x: x * im_eps(x) / (x + E), low, high,
                    weight='cauchy', wvar=E, limit=200)[0]
    return 1 + 2 / np.pi * (body + tail)


# ---------- chosen inputs (rough, typical of hafnia) ----------
n0, gap, E_sub, aperture = 2.1, 5.7, 5.0, 5e-3
peak, width, E_ref = 8.5, 4.0, 2.0
film, n_si = 5.0, 3.5
beams = [200e3, 60e3, 30e3]
T_main = beams[0]
beta = speed(T_main)
k_sub = E_sub / HBARC
k_el = momentum(T_main) / HBARC
qc = aperture * k_el

# ---------- threshold against exact energy-momentum conservation ----------
T_th = threshold(n0)
T_recoil = brentq(lambda T: momentum(T) - momentum(T - E_sub) - n0 * E_sub,
                  4e4, 1.2e5, xtol=1e-6)
assert abs(T_recoil - T_th) < E_sub

# ---------- slab growth with thickness against the bulk rates ----------
def growth(E, eps, T):
    b, cut = speed(T), aperture * momentum(T) / HBARC
    thick = [slab_loss(E, eps, b, t, cut) for t in (3000.0, 6000.0)]
    return (thick[1] - thick[0]) / 3000.0


rate = frank_tamm(n0, beta)
rate_slab = growth(E_sub, n0**2 + 0j, T_main)
rate_below = growth(E_sub, n0**2 + 0j, 40e3)
# tolerance: surface terms still oscillate weakly with thickness
assert abs(rate_slab / rate - 1) < 0.04
assert abs(rate_below) < 0.04 * rate
eps_abs = 6.0 + 0.8j
assert abs(growth(7.0, eps_abs, T_main)
           / bulk_loss(7.0, eps_abs, beta, qc) - 1) < 0.01

# ---------- work done equals radiated flux inside the light cone ----------
for T in beams:
    b = speed(T)
    q = np.linspace(0.05, 0.95, 19) * k_sub + 0j
    work, back, front, kz = slab_fields(q, E_sub, n0**2 + 0j, b, 50.0)
    flux = kz.real * k_sub / b * (abs(back)**2 + abs(front)**2)
    assert np.allclose(-work.real, flux, rtol=1e-6, atol=1e-9 * flux.max())

# ---------- the integral does not depend on the chosen path ----------
p1 = slab_loss(E_sub, n0**2 + 0j, beta, 50.0, qc, depth=0.5)
p2 = slab_loss(E_sub, n0**2 + 0j, beta, 50.0, qc, depth=0.3)
assert abs(p1 / p2 - 1) < 1e-5

# ---------- Kramers-Kronig routine on a Lorentz oscillator ----------
def lorentz(x):
    return 40.0 / (64.0 - x * x - 2j * x)


for E in (3.0, 7.0):
    assert abs(real_part(lambda x: lorentz(x).imag, 0.0, E)
               - 1 - lorentz(E).real) < 1e-4

# ---------- dispersive model with a known gap ----------
def shape(x):
    if x <= gap:
        return 0.0
    return (x - gap)**2 / (x * ((x * x - peak**2)**2 + (width * x)**2))


strength = (n0**2 - 1) / (real_part(shape, gap, E_ref) - 1)
energies = np.round(np.arange(3.5, 8.5001, 0.05), 4)
eps_model = np.array([1 + strength * (real_part(shape, gap, E) - 1)
                      + 1j * strength * shape(E) for E in energies])


def at(E):
    return int(np.argmin(abs(energies - E)))


n_gap = np.sqrt(eps_model[at(gap)].real)
assert n_gap > n0 and threshold(n_gap) < T_th


def spectrum(T, t, retarded=True):
    b, cut = speed(T), aperture * momentum(T) / HBARC
    p = np.array([slab_loss(E, e, b, t, cut, retarded)
                  for E, e in zip(energies, eps_model)])
    assert p.min() > -1e-8
    return p


def read_gap(p, subtract):
    """Zero of a line through sqrt(loss), 6.2 to 7.2 eV; nan if none."""
    base = p[(energies > 4.49) & (energies < 5.51)].mean() if subtract else 0
    sel = (energies > 6.19) & (energies < 7.21)
    y = p[sel] - base
    if y.min() <= 0:
        return np.nan
    slope, cut = np.polyfit(energies[sel], np.sqrt(y), 1)
    return -cut / slope if slope > 0 else np.nan


# ---------- printed results ----------
q_ch = k_sub * np.sqrt(n0**2 - 1 / beta**2)
angle = q_ch / k_el
print(f"index n = {n0}; model gap = {gap} eV; aperture = {aperture*1e3:.0f} mrad")
print(f"electron rest energy = {MC2/1e3:.3f} keV")
print(f"threshold speed 1/n = {1/n0:.4f} c")
print(f"threshold gamma = {1+T_th/MC2:.5f}")
print(f"bulk Cherenkov threshold = {T_th/1e3:.2f} keV")
print(f"threshold shift by recoil at {E_sub} eV = {T_recoil-T_th:.2f} eV")
for T in beams:
    print(f"beam {T/1e3:.0f} keV: beta = {speed(T):.4f}, beta*n = {speed(T)*n0:.4f}")
print(f"Cherenkov angle of light, 200 keV = "
      f"{np.degrees(np.arccos(1/(n0*beta))):.2f} deg")
print(f"Frank-Tamm factor, 200 keV = {1-1/(n0*beta)**2:.4f}")
print(f"Frank-Tamm rate, 200 keV = {rate*1e5:.3f} x 1e-5 /(eV nm)")
print(f"same from slab growth = {rate_slab*1e5:.3f} x 1e-5 /(eV nm)")
print(f"slab growth at 40 keV = {rate_below*1e5:.3f} x 1e-5 /(eV nm)")
print(f"electron deflection at {E_sub} eV = {angle*1e6:.2f} microrad")
print(f"probe size for that convergence = {0.61*2*np.pi/k_el/angle:.0f} nm")
print(f"light wavelength in film at {E_sub} eV = {2*np.pi/k_sub/n0:.1f} nm")
print(f"Loss at {E_sub} eV, constant n, in 1e-4 /eV:")
print("t (nm): 200 keV, 60 keV, 30 keV; bulk rate times t at 200 keV")
for t in (20.0, 50.0, 100.0, 200.0, 500.0, 1000.0):
    row = [1e4 * slab_loss(E_sub, n0**2 + 0j, speed(T), t,
                           aperture * momentum(T) / HBARC) for T in beams]
    print(f"{t:.0f}: {row[0]:.3f}, {row[1]:.3f}, {row[2]:.3f}; {rate*t*1e4:.3f}")
print(f"Tauc-Lorentz peak, width = {peak}, {width} eV; "
      f"strength = {strength/(peak*width):.1f} eV")
print(f"model index at {E_ref} eV = {n0}; at 5 eV = "
      f"{np.sqrt(eps_model[at(5)].real):.3f}; at gap = {n_gap:.3f}")
print(f"bulk threshold with index at gap = {threshold(n_gap)/1e3:.1f} keV")
print("Dispersive slab: loss at 5.0, 5.6, 6.7, 7.5 eV in 1e-4 /eV;")
print("gap read raw, and after pedestal subtraction, in eV (nan = none)")
for t in (50.0, 200.0):
    cases = [(f"{T/1e3:.0f} keV", spectrum(T, t)) for T in beams]
    plain = spectrum(T_main, t, retarded=False)
    assert abs(read_gap(plain, False) - gap) < 0.25
    cases.append(("200 keV unretarded", plain))
    for name, p in cases:
        v = [1e4 * abs(p[at(E)]) for E in (5.0, 5.6, 6.7, 7.5)]
        print(f"{t:.0f} nm, {name}: {v[0]:.3f}, {v[1]:.3f}, {v[2]:.3f}, "
              f"{v[3]:.3f}; {read_gap(p, False):.2f}, {read_gap(p, True):.2f}")
fwhm = 0.5
sigma = fwhm / np.sqrt(8 * np.log(2))
kernel = np.exp(-0.5 * (np.arange(-20, 21) * 0.05 / sigma)**2)
blurred = np.convolve(plain, kernel / kernel.sum(), mode='same')
print(f"unretarded reading shift by {fwhm} eV resolution = "
      f"{read_gap(blurred, False)-read_gap(plain, False):.3f} eV")
print(f"length v/omega at gap energy = {beta*HBARC/gap:.1f} nm; "
      f"gate film = {film:.0f} nm")
print(f"silicon threshold, rough infrared n = {n_si}: "
      f"{threshold(n_si)/1e3:.1f} keV")
print("success")
```

Printed output:

```
index n = 2.1; model gap = 5.7 eV; aperture = 5 mrad
electron rest energy = 510.999 keV
threshold speed 1/n = 0.4762 c
threshold gamma = 1.13721
bulk Cherenkov threshold = 70.12 keV
threshold shift by recoil at 5.0 eV = 2.50 eV
beam 200 keV: beta = 0.6953, beta*n = 1.4602
beam 60 keV: beta = 0.4462, beta*n = 0.9371
beam 30 keV: beta = 0.3284, beta*n = 0.6896
Cherenkov angle of light, 200 keV = 46.78 deg
Frank-Tamm factor, 200 keV = 0.5310
Frank-Tamm rate, 200 keV = 1.964 x 1e-5 /(eV nm)
same from slab growth = 1.963 x 1e-5 /(eV nm)
slab growth at 40 keV = -0.000 x 1e-5 /(eV nm)
electron deflection at 5.0 eV = 15.48 microrad
probe size for that convergence = 99 nm
light wavelength in film at 5.0 eV = 118.1 nm
Loss at 5.0 eV, constant n, in 1e-4 /eV:
t (nm): 200 keV, 60 keV, 30 keV; bulk rate times t at 200 keV
20: 1.177, 0.682, 0.583; 3.927
50: 2.011, 1.603, 1.277; 9.818
100: 8.276, 1.224, 0.948; 19.636
200: 31.697, 1.417, 0.989; 39.272
500: 91.580, 1.956, 0.932; 98.179
1000: 190.741, 1.482, 0.945; 196.359
Tauc-Lorentz peak, width = 8.5, 4.0 eV; strength = 305.5 eV
model index at 2.0 eV = 2.1; at 5 eV = 2.343; at gap = 2.491
bulk threshold with index at gap = 46.9 keV
Dispersive slab: loss at 5.0, 5.6, 6.7, 7.5 eV in 1e-4 /eV;
gap read raw, and after pedestal subtraction, in eV (nan = none)
50 nm, 200 keV: 2.757, 4.528, 14.921, 22.049; 4.00, 4.57
50 nm, 60 keV: 1.362, 0.481, 7.265, 16.797; 5.41, 5.69
50 nm, 30 keV: 1.335, 0.656, 8.660, 20.119; 5.40, 5.63
50 nm, 200 keV unretarded: 0.000, 0.000, 2.588, 6.200; 5.47, 5.47
200 nm, 200 keV: 47.083, 51.173, 63.613, 73.306; -1.22, 4.73
200 nm, 60 keV: 3.223, 5.361, 38.809, 68.618; 4.87, 5.04
200 nm, 30 keV: 1.039, 1.218, 30.799, 74.703; 5.47, 5.52
200 nm, 200 keV unretarded: 0.000, 0.000, 8.802, 21.157; 5.47, 5.47
unretarded reading shift by 0.5 eV resolution = -0.051 eV
length v/omega at gap energy = 24.1 nm; gate film = 5 nm
silicon threshold, rough infrared n = 3.5: 22.2 keV
success
```
